# Covalent–Ionic Mixing in a Two-Electron Hubbard Dimer at Resonance

Two electrons occupy a donor site D and an acceptor site A, each with one orbital. The orbitals are orthonormal, and the Hamiltonian is

$$H=-t\sum_\sigma\left(c^\dagger_{D\sigma}c_{A\sigma}+c^\dagger_{A\sigma}c_{D\sigma}\right)+U\left(n_{D\uparrow}n_{D\downarrow}+n_{A\uparrow}n_{A\downarrow}\right)+\frac{\Delta}{2}(n_D-n_A),$$

with $t>0$, $U>0$ and $n_D=n_{D\uparrow}+n_{D\downarrow}$, likewise for A. The donor orbital therefore lies higher by $\Delta>0$. This is a minimal model of oxidation: an electron leaves D and joins the one already on A, at the price of the repulsion $U$.

## Part (a): states without hopping

**Question.** List the singlet and triplet states of the two electrons and give their energies for $t=0$.

**Answer.** With one electron on each site, the site energies cancel, $\Delta/2-\Delta/2=0$, and there is no repulsion. Four such states exist. The covalent singlet is

$$|C\rangle=\frac{1}{\sqrt2}\left(c^\dagger_{D\uparrow}c^\dagger_{A\downarrow}-c^\dagger_{D\downarrow}c^\dagger_{A\uparrow}\right)|0\rangle .$$

The other three form the triplet: $c^\dagger_{D\uparrow}c^\dagger_{A\uparrow}|0\rangle$, $c^\dagger_{D\downarrow}c^\dagger_{A\downarrow}|0\rangle$, and the combination of the two terms in $|C\rangle$ with a plus sign.

With both electrons on one site, the spins must be opposite, which gives two ionic singlets:

$$|A\rangle=c^\dagger_{A\uparrow}c^\dagger_{A\downarrow}|0\rangle,\qquad |D\rangle=c^\dagger_{D\uparrow}c^\dagger_{D\downarrow}|0\rangle .$$

Their energies are $U-\Delta$ and $U+\Delta$, since two electrons contribute $2(\mp\Delta/2)$. The state $|A\rangle$ is the oxidized configuration D⁺A⁻.

## Part (b): the hopping matrix elements

**Question.** Find the action of the hopping on $|C\rangle$ and on the triplet, and write the eigenvalue equations for the singlets.

**Answer.** Since $[c^\dagger_{A\sigma}c_{D\sigma},c^\dagger_{D\sigma}]=c^\dagger_{A\sigma}$, and the hopping operator annihilates the vacuum, hopping from D to A replaces $c^\dagger_{D\sigma}$ by $c^\dagger_{A\sigma}$ without moving it in the product. The two terms of $|C\rangle$ become

$$c^\dagger_{D\uparrow}c^\dagger_{A\downarrow}\to c^\dagger_{A\uparrow}c^\dagger_{A\downarrow},\qquad
c^\dagger_{D\downarrow}c^\dagger_{A\uparrow}\to c^\dagger_{A\downarrow}c^\dagger_{A\uparrow}=-c^\dagger_{A\uparrow}c^\dagger_{A\downarrow}.$$

The minus sign from anticommutation meets the minus sign inside $|C\rangle$, so the two spin paths add:

$$\langle A|H|C\rangle=-t\,\frac{1+1}{\sqrt2}=-\sqrt2\,t .$$

Hopping from A to D works in the same way. It gives $c^\dagger_{D\uparrow}c^\dagger_{D\downarrow}$ from the first term and $c^\dagger_{D\downarrow}c^\dagger_{D\uparrow}=-c^\dagger_{D\uparrow}c^\dagger_{D\downarrow}$ from the second, hence $\langle D|H|C\rangle=-\sqrt2\,t$. One hop moves one electron, so $\langle A|H|D\rangle=0$.

In the triplet with opposite spins the relative sign is plus and the two paths cancel. In the other two triplet states the hop would put two equal spins in one orbital. The whole triplet therefore stays at energy zero for any $t$.

For a singlet $c|C\rangle+a|A\rangle+d|D\rangle$ of energy $E$, the equations are

$$\begin{aligned}
Ec&=-\sqrt2\,t\,(a+d),\\
Ea&=-\sqrt2\,t\,c+(U-\Delta)a,\\
Ed&=-\sqrt2\,t\,c+(U+\Delta)d .
\end{aligned}$$

## Part (c): resonance

**Question.** Set $\Delta=U$ and let $t\ll U$. Find the two low singlets, their composition and their splitting to leading order.

**Answer.** The diagonal energies of C, A and D are now $0$, $0$ and $2U$. The third equation gives $d=-\sqrt2\,t\,c/(E-2U)$. For levels with $|E|$ of order $t$, this amplitude is of order $t/U$ and is dropped at leading order. What remains is

$$Ec=-\sqrt2\,t\,a,\qquad Ea=-\sqrt2\,t\,c .$$

Multiplying the first equation by $E$ and inserting the second gives $E^2c=2t^2c$, so

$$E_\pm=\pm\sqrt2\,t,\qquad E_+-E_-=2\sqrt2\,t .$$

For $E_-=-\sqrt2\,t$ the first equation gives $a=c$; for $E_+$ it gives $a=-c$. The normalized states are

$$|-\rangle=\frac{|C\rangle+|A\rangle}{\sqrt2},\qquad |+\rangle=\frac{|C\rangle-|A\rangle}{\sqrt2}.$$

Each has covalent and ionic weight $1/2$. The signs depend on the phases chosen for the basis states; the weights do not. The splitting is linear in $t$ because the two states are degenerate before hopping acts. The other ionic singlet, $|D\rangle$, stays near $2U$ and takes no part at this order.

## Part (d): corrections and the limit of validity

**Question.** Still at $\Delta=U$, find the first corrections to the splitting and to the weights. Explain the sign of the change in the weights, and examine the opposite limit $t\gg U$.

**Answer.** First, $c$ cannot vanish. If $c=0$, the second equation reads $Ea=0$, the third $(E-2U)d=0$, and the first $a+d=0$. A nonzero $a=-d$ would need both $E=0$ and $E=2U$, which is impossible. With $c\neq0$, the second equation excludes $E=0$ and the third excludes $E=2U$. We may therefore divide:

$$a=-\frac{\sqrt2\,t}{E}c,\qquad d=-\frac{\sqrt2\,t}{E-2U}c,\qquad
E=\frac{2t^2}{E}+\frac{2t^2}{E-2U}.$$

Multiplication by $E(E-2U)$ and collection of terms give

$$E^3-2UE^2-4t^2E+4t^2U=0 .$$

Let $x=t/U$ and $e=E/t$. Dividing by $t^2U$ turns the cubic into $xe^3-2e^2-4xe+4=0$, or

$$e^2=2-2xe+\tfrac12xe^3 .$$

Insert $e=s+\alpha x+\beta x^2+\dots$ with $s=\pm\sqrt2$, so that $s^2=2$ and $s^3=2s$. At order $x$,

$$2s\alpha=-2s+\tfrac12s^3=-s\quad\Rightarrow\quad\alpha=-\tfrac12 .$$

At order $x^2$,

$$\alpha^2+2s\beta=-2\alpha+\tfrac32s^2\alpha=\alpha
\quad\Rightarrow\quad 2s\beta=-\tfrac12-\tfrac14=-\tfrac34,$$

so $\beta=-3/(8s)=-3s/16$. Hence

$$E_\pm=\pm\sqrt2\,t-\frac{t^2}{2U}\mp\frac{3\sqrt2}{16}\frac{t^3}{U^2}+\dots$$

The middle term is common to both levels and drops out of the difference:

$$E_+-E_-=2\sqrt2\,t\left(1-\frac{3t^2}{16U^2}+\dots\right).$$

The next relative correction is of order $(t/U)^4$. The equation for $e$ is unchanged when $e$ and $x$ both change sign, so $e_-(x)=-e_+(-x)$, and the splitting $e_+(x)+e_+(-x)$ is even in $x$.

For the weights, $e^2=2+2s\alpha x+\dots=2-sx+\dots$, and therefore

$$\frac{a^2}{c^2}=\frac{2}{e^2}=1+\frac{sx}{2}+\dots,\qquad \frac{d^2}{c^2}=\frac{2}{(e-2/x)^2}=\frac{x^2}{2}+\dots$$

Normalization gives $w_C=1/(2+sx/2+\dots)=\frac12-\frac{sx}{8}+\dots$. In the lower state, where $s=-\sqrt2$,

$$w_C=\frac12+\frac{\sqrt2\,t}{8U},\qquad w_A=\frac12-\frac{\sqrt2\,t}{8U},\qquad w_D=\frac{t^2}{4U^2},$$

each to its first nonvanishing correction. In the upper state the two first-order terms change sign. Equal mixing is thus a leading-order statement, and for small $t/U$ it is less accurate than the splitting formula, whose relative error is only of second order.

The cause is the distant state $|D\rangle$. It is coupled to $|C\rangle$ but not to $|A\rangle$, and second-order perturbation theory lowers $|C\rangle$ by $2t^2/(2U)=t^2/U$. The covalent state then lies slightly below the ionic one and dominates the lower level. Half of this push, $-t^2/(2U)$, appears as the common shift of both levels.

Diagonalization of the full two-electron Hamiltonian shows how far the limit reaches:

| $t/U$ | splitting $/(2\sqrt2\,t)$ | lower $w_C$ |
|---|---|---|
| 0.03 | 0.9998 | 0.505 |
| 0.1 | 0.998 | 0.515 |
| 0.3 | 0.984 | 0.534 |
| 1 | 0.889 | 0.546 |

At $t/U=1$ the leading formula is 12 % too large relative to the diagonalized splitting.

In the opposite limit, $t\gg U=\Delta$, all three diagonal energies are negligible. The equations then give $E^2=4t^2$ when $c\neq0$, and $E=0$ for the combination with $c=0$, $a=-d$. The levels are $-2t,\,0,\,2t$, and the lowest two are separated by $2t$, not $2\sqrt2\,t$. In the lowest state $a=d=c/\sqrt2$, so the weights of C, A and D are $1/2$, $1/4$ and $1/4$. A covalent weight near one half is therefore not enough to identify the resonance; the other half must sit on $|A\rangle$ alone.

## Part (e): away from resonance

**Question.** Let $\delta=U-\Delta$ with $|\delta|\ll U$ and $t\ll U$. Find the splitting and the ionic weight of the lower singlet, and discuss $|\delta|\gg t$.

**Answer.** Dropping $|D\rangle$ again leaves $Ec=-\sqrt2\,t\,a$ and $(E-\delta)a=-\sqrt2\,t\,c$. Hence $E(E-\delta)=2t^2$, and

$$E_\pm=\tfrac12(\delta\pm R),\qquad R=\sqrt{\delta^2+8t^2},\qquad E_+-E_-=R .$$

From $c/a=-\sqrt2\,t/E$, the ionic weight is $w_A=E^2/(E^2+2t^2)$. Replacing $2t^2$ by $E^2-E\delta$ gives $w_A=E/(2E-\delta)$. In the lower state $2E-\delta=-R$, so

$$w_A=\frac12\left(1-\frac{\delta}{R}\right).$$

At fixed $t$ and to this order, the splitting is smallest at $\delta=0$, where the weights are equal; the push from $|D\rangle$ moves the minimum slightly, to $\delta\approx-t^2/U$. Strong mixing is confined to a window of detuning of order $2\sqrt2\,t$ on either side.

For $|\delta|\gg t$, expansion of the root gives $R\approx|\delta|+4t^2/|\delta|$, and the minority weight is about $2t^2/\delta^2$. For $\delta>0$ the lower state is then nearly covalent; for $\delta<0$ it is nearly the ionic state D⁺A⁻. Equal mixing is a result of the degeneracy, not of the hopping alone.

## Part (f): a lithium atom and an oxygen atom

**Question.** Add the term $V(n_D-1)(n_A-1)$, which describes the Coulomb attraction of the ions, and find the new resonance condition. Apply it to a lithium atom (D, orbital 2s) and an oxygen atom (A, the 2p orbital along the axis). Use rough ionization energies of 5.4 eV (Li) and 14 eV (O), a rough electron affinity of 1.5 eV (O), and a chosen hopping $t=0.30$ eV. Find the distance of resonance, the levels and the charge transferred.

**Answer.** In the covalent states both factors vanish. In $|A\rangle$ and $|D\rangle$ the product is $-1$, so both ionic energies fall by $V$. This is the original two-electron problem with $U$ replaced by $U-V$, and resonance occurs at $\Delta=U-V$.

The site energies are minus the ionization energies, so $\Delta=14.0-5.4=8.6$ eV. The repulsion on oxygen is the ionization energy less the affinity, $14.0-1.5=12.5$ eV. Resonance requires

$$V=12.5-8.6=3.9\ \text{eV},$$

which equals $5.4-1.5$, the cost of moving an electron from Li to O at infinite separation. For point charges $V=e^2/(4\pi\varepsilon_0R_{LiO})$, which gives a distance $R_{LiO}=0.369$ nm. The effective repulsion is $U=12.5-3.9=8.6$ eV, equal to $\Delta$ as it should be, and $t/U=0.30/8.6=0.035$. For the moment both sites are given this same $U$. One simplification should be noted: the first ionization of oxygen removes an electron from its doubly occupied 2p orbital, whereas emptying the singly occupied axial orbital A costs about 4.5 eV more (second-order Møller–Plesset estimate: 4.6 eV in a double-zeta and 4.5 eV in a triple-zeta basis). This raises $\Delta$ and the oxygen repulsion equally, so their difference and the resonance distance are unchanged; only the distant state Li⁻O⁺ moves up.

The leading splitting is $2\sqrt2\times0.30=0.849$ eV. The correction lowers it by a fraction $3(0.0349)^2/16\approx2\times10^{-4}$, to 0.848 eV, in agreement with the diagonalization. The levels lie at $-0.429$ and $+0.419$ eV relative to the triplet; their centre is displaced by $-t^2/(2U)=-0.005$ eV.

The first-order weight shift is $\sqrt2\,t/(8U)=0.006$. The diagonalized lower state has covalent weight 0.506, Li⁺O⁻ weight 0.494 and Li⁻O⁺ weight 0.0003. The average charge moved from Li to O is $w_A-w_D$, or 0.49 of an electron. The full set of values is in the numerical output.

At larger distance $V$ is smaller and $\delta=U_O-V-\Delta$ is positive, where $U_O=12.5$ eV. At smaller distance $\delta$ is negative. By part (e), the lower singlet changes from mainly covalent to mainly ionic as the atoms approach: in this model, that is where the oxidation takes place.

## Part (g): what the dimer leaves out

**Question.** Oxygen has a second unpaired 2p electron, P, which does not hop. Its triplet with the electron on A lies below the corresponding singlet by a Hund energy $K$. Find the splitting for $t\ll K$, when the triplet-based covalent state is degenerate with the ionic state. Then estimate the other main omissions for the numbers of part (f).

**Answer.** In the ionic state the orbital A is full, and the spin of P alone remains. Hopping connects this state to $|C\rangle$ with P as a spectator. But $|C\rangle$ pairs A with D, whereas the Hund coupling sorts states by the spin of A with P. The projector on the A–P triplet is $\frac34+\mathbf S_A\cdot\mathbf S_P$, with spins in units of $\hbar$. In the D–A singlet the mean of $\mathbf S_A$ is zero and P is uncorrelated with it, so the triplet part has weight $3/4$. The amplitude is $\sqrt3/2$, the coupling becomes

$$\sqrt2\,t\times\frac{\sqrt3}{2}=\sqrt{\frac32}\,t,$$

and the splitting is $\sqrt6\,t$ instead of $2\sqrt2\,t$. For $t=0.30$ eV this is 0.735 eV. With a rough $K=2.0$ eV, diagonalization including P gives 0.732 eV, which is 14 % below the dimer value; the ionic weight of the lower level changes only from 0.494 to 0.505.

The remaining effects are taken one at a time, without P and with $t$ fixed.

- **Repulsion on lithium.** With a rough lithium affinity of 0.6 eV, the repulsion is $5.4-0.6=4.8$ eV. The state Li⁻O⁺ then lies at $4.8-3.9+8.6=9.5$ eV instead of 17.2 eV. The splitting remains 0.848 eV, and the ionic weight falls to 0.489. With the higher ionization energy of the axial orbital noted in part (f), this state lies near 14 eV and the weight is 0.492.
- **Distance.** An increase of 0.01 nm reduces $V$ by 0.103 eV. The splitting becomes 0.856 eV and the ionic weight 0.434. The formula of part (e) gives 0.855 eV and 0.440; it omits the push from $|D\rangle$. The rise of the splitting is a consequence of holding $t$ fixed. The overlap of Hartree–Fock Li 2s and O 2p orbitals falls by 6 to 7.5 % over this step; if $t$ follows it, the splitting drops to 0.79–0.81 eV, while the ionic weight stays near 0.43.
- **Polarization of O⁻.** The field of Li⁺ lowers the ionic state by $e^2\alpha/(8\pi\varepsilon_0R_{LiO}^4)$. For a rough polarizability volume $\alpha=0.003$ nm³ this is 0.116 eV, and the ionic weight rises to 0.562. The resonance moves outward by about 0.01 nm. This estimate is low: O⁻ has an open shell, and with its hole perpendicular to the axis its quadrupole moment adds about 0.06 eV. Hartree–Fock and second-order Møller–Plesset calculations of O⁻ beside a point charge give a total lowering of 0.17 to 0.20 eV, depending on basis and method, and hence an ionic weight of 0.59 to 0.61 and an outward shift of the resonance of 0.015 to 0.017 nm.
- **Orbital overlap.** If the orbitals overlap by $S$, the normalized covalent and ionic states overlap by $q=\sqrt2S/\sqrt{1+S^2}$. With the coupling relative to the common energy held at $-\sqrt2\,t$, the levels are $-\sqrt2\,t/(1+q)$ and $\sqrt2\,t/(1-q)$, and their splitting is $2\sqrt2\,t/(1-q^2)$. A minimal STO-6G basis gives $S=0.026$ and $q=0.037$, which raises 0.849 to 0.850 eV, but its orbitals are too compact at this distance. Hartree–Fock atomic orbitals in triple- and quadruple-zeta bases give $S=0.050$ to $0.053$ with the 2p orbital of neutral O. For O⁻ the value depends strongly on the treatment: about 0.07 without diffuse functions and 0.12 with them (restricted orbitals), while unrestricted orbitals in an augmented triple-zeta basis give 0.104 for the majority spin and 0.134 for the minority spin, which holds the added electron. Thus $q$ is 0.07 to 0.19 and the splitting 0.853 to 0.88 eV.
- **Temperature.** At 300 K, $k_BT=0.026$ eV, while the triplet lies 0.429 eV above the lower singlet. Its total population relative to that singlet is $3e^{-0.4294/0.02585}\approx2\times10^{-7}$.

At fixed $t$ the second unpaired electron changes the splitting most, while distance and polarization change the weights most. If $t$ follows the overlap, the outward shift of the resonance caused by polarization lowers it by a further 9 to 12 %, comparable to the effect of P. The hopping itself is the largest uncertainty: it was chosen, not computed, and the splitting at resonance is almost proportional to it. A minimal state-averaged CASSCF calculation of LiO at 0.369 nm, diabatized through the dipole matrix, gives a coupling of 0.61 eV between the ionic state and the triplet-based covalent state in both double- and triple-zeta bases, which corresponds to $t\approx0.5$ eV. That estimate is crude, since O and O⁻ share one set of 2p orbitals and the ionic state comes out about 3 eV too high, but it shows that the splittings in eV given here are illustrative.

The atomic energies are typical of the real pair, but the resonance distance of 0.37 nm is far outside the bond length of the LiO molecule, roughly 0.17 nm. The model describes the approach of the atoms, not the finished bond, where overlap and hopping are much larger. Nor do its numbers carry over to an oxidizing metal surface. There the donor is a band of levels, and the metal screens the ion, so the assumption of one donor level fails and a single splitting need not exist.

## Computed values

```
INPUTS (rough atomic values; hopping chosen)
Li ionization energy, affinity: 5.4, 0.6 eV
O ionization energy, affinity: 14.0, 1.5 eV
hopping t: 0.30 eV
RESONANCE
site-energy difference Delta: 8.60 eV
bare repulsion on O, on Li: 12.50, 4.80 eV
attraction V at crossing: 3.90 eV
crossing distance: 0.369 nm
effective U = U_O - V: 8.60 eV
t/U: 0.0349
DIMER, FULL DIAGONALIZATION
lower singlet energy: -0.4294 eV
  weights covalent, ionic A, ionic D: 0.5059, 0.4938, 0.00029
upper singlet energy: 0.4189 eV
  weights covalent, ionic A, ionic D: 0.4935, 0.5062, 0.00032
far singlet energy: 17.2105 eV
  weights covalent, ionic A, ionic D: 0.0006, 0.0000, 0.99939
triplet energy: 0.0000 eV
splitting, diagonalization: 0.84833 eV
splitting, 2 sqrt(2) t: 0.84853 eV
splitting, with second-order correction: 0.84833 eV
common level shift -t^2/(2U): -0.00523 eV
first-order weight shift sqrt(2)t/(8U): 0.00617
electrons moved D to A, lower singlet: 0.4935
SCAN: t/U, splitting/(2 sqrt(2) t), covalent weight of lower
  0.01, 0.99998, 0.5017
  0.03, 0.99983, 0.5051
  0.10, 0.99814, 0.5153
  0.30, 0.98398, 0.5343
  1.00, 0.88931, 0.5465
NEGLECTED EFFECTS, EACH ALONE
true Li repulsion: far ionic level before hopping 9.50 eV
  splitting 0.8479 eV, lower ionic weight 0.4889
distance +0.01 nm at fixed t: detuning 0.1028 eV
  splitting 0.8558 eV, lower ionic weight 0.4338
O- polarizability volume (rough): 0.003 nm^3
  ionic level lowered by 0.1162 eV
  splitting 0.8548 eV, lower ionic weight 0.5618
Li 2s - O 2p overlap, STO-6G: 0.0262
  covalent-ionic state overlap: 0.0370
  two-state splitting with overlap: 0.8497 eV
kT at 300 K: 0.02585 eV
  triplet/lower-singlet population: 1.8e-07
O singlet-triplet separation (rough): 2.0 eV
  splitting with second unpaired 2p electron: 0.7316 eV
  change from the dimer: -13.8 %
  strong-Hund limit sqrt(6) t: 0.7348 eV
```
